Oxidation rate, oxygen pressure and the activation volume

**Question**

I am modelling dry oxidation of silicon at 1273 K through an oxide already 500 nm thick. When the pressure of pure oxygen is raised from 0.1 to 50 MPa, the growth rate at that thickness rises from 8.62 to 4377 nm/h. Transition-state theory says that the pressure derivative of ln k is −ΔV/kT, so I took the slope of ln(rate) against pressure and multiplied it by −kT. The result is −2.19 nm³ per molecule, or about −1320 cm³/mol. It also changes enormously with the pressure range I use.

Is this an activation volume? If not, is it enough to divide the rate by the oxygen pressure first? What experiment would give the volume I want?

**Answer**

It is not an activation volume. Your slope contains the volume per molecule of the gas, which is far larger than the volume changes expected in the solid. Dividing by pressure removes most of the gas term, but what remains can be as large as the quantity you seek. To see why, follow the pressure through the gas, the dissolved oxygen and the kinetics in turn.

**What an activation volume holds fixed**

Write k for the rate coefficient of one elementary step, T for temperature and kT for Boltzmann's constant times temperature; where k stands next to T it is Boltzmann's constant. If k is a constant prefactor times exp(−ΔG/kT), where ΔG is the free energy of activation, then

ΔV = (∂ΔG/∂P)_T = −kT (∂ln k/∂P)_T.

This is a derivative of a coefficient, not of a rate. The rate also contains the concentration of the reactant, and in your experiment that concentration changes with P.

I assume at first that the gas pressure acts hydrostatically on the oxide, that molecular O₂ dissolves dilutely, that the interface reaction is first order, and that the solid volumes do not depend on pressure. Rates are compared at the same oxide thickness x. I also neglect compression of the host, which changes hop lengths and site densities. Its contribution to a volume is of order kT/K, with K the bulk modulus. For K = 37 GPa this is 0.0005 nm³, small beside the volumes below.

**The gas**

For a pure gas at constant temperature, the chemical potential μ obeys dμ = v_g dP, where v_g is the volume per molecule. Fugacity f is defined by μ = μ° + kT ln(f/P°), with μ° and P° independent of P. Differentiation gives

kT ∂ln f/∂P = v_g.

For an ideal gas f = P and v_g = kT/P. At 1273 K, kT = 17.576 MPa nm³, so at 0.1 MPa a molecule has about 176 nm³ to itself.

At 50 MPa the gas is no longer ideal enough for our purpose. I use a van der Waals gas, and include an inert component because we shall need it. Let N₁ be the number of oxygen molecules, N₂ the number of inert ones, N = N₁ + N₂, and V_t the total volume. If both species have the same parameters a and b, the Helmholtz energy is, apart from terms linear in N₁ and N₂ that depend on T alone,

F = kT Σᵢ Nᵢ {ln[Nᵢ/(V_t − Nb)] − 1} − aN²/V_t.

Differentiate with respect to N₁ at fixed N₂, V_t and T. The explicit N₁ in the logarithm contributes +1, which cancels the −1. The N inside V_t − Nb contributes N₁b/(V_t − Nb) from the oxygen term and N₂b/(V_t − Nb) from the other. Hence

μ₁/kT = ln[N₁/(V_t − Nb)] + Nb/(V_t − Nb) − 2aN/(kT V_t) + constant.

With n = N/V_t and oxygen fraction y = N₁/N, this becomes

f = y [nkT/(1 − nb)] exp[nb/(1 − nb) − 2an/kT].

The constant was fixed by requiring f → ynkT = yP at low density. The total pressure follows from P = −∂F/∂V_t:

P = nkT/(1 − nb) − an².

Since n depends on P but not on y, the mixture has f = yφP, where φ = f/P is the fugacity coefficient of pure oxygen at the same total pressure. That simple relation relies on equal a and b.

To first order in density,

P = nkT + n²kT(b − a/kT) = nkT(1 + nB₂), with B₂ = b − a/kT.

Dividing by nP gives v_g = 1/n = (kT/P)(1 + nB₂). Putting n = P/kT in the small correction yields

v_g ≈ kT/P + B₂.

At the critical point the first and second derivatives of P with respect to n vanish. For the van der Waals equation this gives nb = 1/3, kT_c = 8a/(27b) and P_c = a/(27b²), so b = kT_c/(8P_c) and a = 27(kT_c)²/(64P_c). Rough critical constants of oxygen, 155 K and 5.0 MPa, then give a = 0.3864 MPa nm⁶ and b = 0.0535 nm³. Therefore

B₂ = 0.0535 − 0.3864/17.576 = 0.0315 nm³.

**The dissolved oxygen**

Let θ be the small fraction of available sites in the oxide that hold an O₂ molecule, and v_s the partial volume of dissolved O₂. Its chemical potential is

μ_s = g(T) + Pv_s + kT ln θ.

Setting μ_s equal to the gas value and solving for θ shows that the equilibrium concentration C* at the oxide surface obeys

C* = H(T) f exp(−Pv_s/kT),

where H(T) collects the factors independent of pressure. Its logarithmic derivative is

kT ∂ln C*/∂P = v_g − v_s.

Fugacity and dissolved concentration are thus not two separate gains to be added. The concentration rises because the fugacity rises, and pressure on the solid takes a little of that rise back when v_s is positive.

**The growth rate**

Oxygen diffuses through the film with coefficient D and is consumed at the silicon interface, where its concentration is Cᵢ. In steady state the flux is

J = D(C* − Cᵢ)/x = kCᵢ.

Here k is the interface rate coefficient, and resistance to transfer from the gas into the oxide is neglected. The second equality gives Cᵢ = J/k. The first says Jx/D = C* − J/k, so

J = C*/(1/k + x/D).

If M oxygen molecules are built into unit volume of oxide, the growth rate is R = J/M. With A = 2D/k and B = 2DC*/M, multiplying numerator and denominator by 2D gives the Deal–Grove form

R = B/(A + 2x).

The two terms of the denominator are resistances in series. Their shares are

w_r = (1/k)/(1/k + x/D) = A/(A + 2x), w_D = 1 − w_r.

Let ΔV_r and ΔV_D be the activation volumes of k and D. Then 1/k has the derivative (1/k)ΔV_r/kT, and x/D has the derivative (x/D)ΔV_D/kT. Dividing their sum by the total resistance gives

kT ∂ln(1/k + x/D)/∂P = w_rΔV_r + w_DΔV_D.

Subtracting this from the derivative of ln C* gives kT ∂ln R/∂P. With the sign reversed,

−kT ∂ln R/∂P = V − v_g,

V = v_s + w_DΔV_D + w_rΔV_r.

The first line answers your first question: the left side is what you computed, and v_g dominates it.

**Your numbers**

Take A = 160 nm and, at 0.1 MPa, B = 10⁴ nm²/h. At x = 500 nm,

R = 10⁴/(160 + 1000) = 8.62 nm/h,

w_r = 160/1160 = 0.138, w_D = 0.862.

I choose v_s = 0.010, ΔV_D = 0.020 and ΔV_r = 0.010 nm³ as model values. Then

V = 0.010 + 0.862 × 0.020 + 0.138 × 0.010 = 0.0286 nm³,

or 17.2 cm³/mol. The raw slope instead gives these "volumes":

0.1 MPa: −175.76 nm³
1 MPa: −17.58 nm³
10 MPa: −1.76 nm³
50 MPa: −0.36 nm³

They follow −kT/P closely, which is why your answer depends on the range. If all three solid volumes are set to zero, the value at 0.1 MPa is −175.79 nm³. The large negative number therefore survives when pressure has no effect at all on solubility through v_s, on diffusion or on reaction.

Your endpoint value is the average of this varying quantity:

−17.576 × 6.230/49.9 = −2.19 nm³,

where 6.230 is the increase of ln R. That increase has four parts:

pressure ratio: +6.215
gas nonideality: +0.097
dissolved volume: −0.028
activation: −0.053

The solid terms together lower the rate by a factor exp(−0.081), about 8%, while the rate as a whole rises about 508-fold.

A log–log plot shows what the raw data mainly measure. Multiplying the slope by P gives

∂ln R/∂ln P = P(v_g − V)/kT ≈ 1 + P(B₂ − V)/kT.

The last form holds only at low gas density; at 50 MPa it understates the small departure from 1. The low-pressure limit is 1, the order in oxygen, whatever the solid volumes are. Going to very high pressure does not rescue the raw slope either. In the van der Waals gas v_g falls towards b, so the raw value tends to V − b, not to V. With the shares used above that would be −0.025 nm³. With constant solid volumes the shares drift towards diffusion, V tends to 0.030 nm³ and the limit is −0.0235 nm³. Either way the sign is still wrong. This limit describes the formula, not real oxide under such pressures.

**Why dividing by pressure is not enough**

Since ∂ln P/∂P = 1/P,

−kT ∂ln(R/P)/∂P = V − (v_g − kT/P) ≈ V − B₂.

The huge ideal-gas part has gone, but B₂ = 0.0315 nm³ remains, against V = 0.0286 nm³. With the solid volumes chosen here the two nearly cancel; other values would leave a different remainder, but still not V. Between your endpoints the result is −0.0054 nm³, from which one would conclude that pressure slightly assists the solid-state process. In the model it hinders it.

The endpoint result is somewhat more negative than V − B₂ = −0.0029 nm³ because the gas correction over the whole range averages 17.576 × 0.0966/49.9 = 0.0340 nm³, more than its low-density value B₂.

Dividing by fugacity removes all of v_g:

−kT ∂ln(R/f)/∂P = V.

At 50 MPa the fugacity is 55.1 MPa, and the endpoint calculation returns 0.0286 nm³. This works here because the model is first order and dilute, and because we know its equation of state.

**A better experiment**

Keep the oxygen fugacity fixed and raise the total pressure with an inert gas. The term ∂ln f/∂P is then zero by design, so C* changes through −v_s alone and

−kT (∂ln R/∂P)_f = V.

Starting from pure oxygen at 0.1 MPa, the oxygen fraction needed at 50 MPa is 0.001816. The endpoint result is again 0.0286 nm³.

Fixed partial pressure is a different condition. It requires y = 0.1/50 = 0.002000, and the fugacity yφP is then higher by the factor φ = 1.102. The apparent volume returns to −0.0054 nm³, the same false value as from R/P. A 10% error in oxidant activity is enough to hide an 8% effect in the solid.

The added gas must not react with the sample or dissolve enough to alter the oxide. It must also be very dry: water oxidizes silicon much faster than oxygen does, and at 50 MPa even a few parts per million could add several per cent to the rate, comparable with the solid effect you want to measure. If its molecules differ from oxygen in a or b, the oxygen fugacity must be calculated for the actual mixture, because f = yφP with the pure-oxygen φ no longer follows.

**What V means**

Even a perfect fixed-fugacity measurement does not give ΔV_D or ΔV_r alone. Because w_D + w_r = 1, we can write

V = w_D(v_s + ΔV_D) + w_r(v_s + ΔV_r).

Each bracket is the volume of a transition state relative to the oxide without the dissolved molecule. For a thick film w_D → 1, and the chosen values give V → 0.030 nm³. For a thin film w_r → 1 and V → 0.020 nm³, provided the same rate law still holds there. A change of V with thickness can therefore be a change of controlling step.

Now increase v_s by 0.005 nm³ and reduce both activation volumes by the same amount. Neither bracket changes, so the steady rate is the same at every pressure. With a first-order interface reaction, steady growth cannot tell these two solids apart.

A transient can. Suppose the surface concentration is held fixed while the concentration profile in the film relaxes. The speed of relaxation depends on D and k but not on C*. In the altered solid both coefficients carry the extra factor exp(0.005 P/kT), with P in MPa measured from 0.1 MPa, so every relaxation rate carries it too. For a film represented by 40 sites, the volume obtained from the slowest relaxation rate falls from 0.0176 to 0.0126 nm³, by exactly the 0.005 nm³ that was moved. A continuous film gives values about 0.00005 nm³ higher, with the same difference. For your film this is a distinction in principle rather than a practical measurement. With M = 2.2 × 10²² cm⁻³ and a rough solubility of 5 × 10¹⁶ cm⁻³ at 0.1 MPa, D = BM/(2C*) is about 6 × 10⁵ nm²/s. Then x²/D is only 0.4 s, in which about 0.001 nm of oxide grows. A solubility measurement at fixed fugacity does not have to follow such a fast transient. Its pressure slope gives v_s if the solution stays dilute and the oxide bears the full hydrostatic pressure. An inert gas as soluble as oxygen and filling the same sites would nearly double the apparent v_s. The film itself is a poor sample: at 0.1 MPa it would hold only about 2.5 × 10¹² O₂ molecules per cm² of wafer if uniformly saturated, about 1.4 × 10¹² with the falling profile of a growing film, and the whole effect of v_s is less than 3% of that. Bulk silica offers more dissolved gas, provided its structure is close enough to that of the film.

**When the interface reaction is not first order**

Let the interface consume oxygen at the rate kCᵢᵐ, and define r = Cᵢ/C*. The flux is

J = D(C* − Cᵢ)/x = kCᵢᵐ.

Taking the logarithmic differential of the first expression at fixed x, and multiplying by 1 − r, gives

(1 − r)(d ln J − d ln D) = d ln C* − r d ln Cᵢ.

The second expression gives d ln Cᵢ = (d ln J − d ln k)/m. Substitute this and collect the terms in d ln J:

(1 − r + r/m) d ln J = d ln C* + (1 − r) d ln D + (r/m) d ln k.

At fixed fugacity the three differentials on the right contribute −v_s, −ΔV_D and −ΔV_r, each times dP/kT. Therefore

V_m = [v_s + (1 − r)ΔV_D + (r/m)ΔV_r]/(1 − r + r/m).

In pure oxygen d ln C* also contains v_g dP/kT. With p = 1/(1 − r + r/m), dividing by fugacity now leaves

−kT ∂ln(R/f)/∂P = V_m + (1 − p)v_g.

The factor p is the effective order in oxygen. For m = 1 it equals 1 and the gas term vanishes. For m < 1 it is below 1 whenever r > 0, and a small error in order is multiplied by the large v_g.

Take m = 0.75 and keep the same rate and the same r = 0.138 at 0.1 MPa. Between the two endpoints, the pure-oxygen series divided by fugacity gives 0.228 nm³, about eight times V. The fixed-fugacity series gives 0.0278 nm³, within 3% of the first-order value. Pure-oxygen data at one thickness cannot be repaired with a single assumed order, because p changes along the series: r rises from 0.138 at 0.1 MPa to 0.51 at 50 MPa. Even a measured order can mislead. Varying the oxygen fraction between 0.5 and 1 gives an order of 0.960 at 0.1 MPa total pressure and 0.861 at 50 MPa. Dividing the rate by f raised to one or the other power gives 0.139 or −0.081 nm³. With data at one thickness, the order must be averaged over the whole fugacity range at one total pressure. At 50 MPa this means diluting the oxygen down to the fraction 0.001816, which is the fixed-fugacity experiment itself.

**How this compares with a real furnace**

The values of A and B are rough typical ones for dry oxidation near 1000 °C. A pressure of 50 MPa is far above ordinary production conditions, and the solid volumes are chosen, not measured for silica. At lower pressure the solid effect is harder still to see: from 0.1 to 1 MPa it changes ln R by only 0.0286 × 0.9/17.576 = 0.0015.

Several neglected effects matter here, ranging from about a third of the signal to four times it:

- **Gas model.** A Lennard-Jones gas with rough oxygen parameters (118 K, 0.35 nm) gives B₂ = 0.0425 nm³. The difference from the van der Waals value is 0.011 nm³ at low density. Averaged from 0.1 to 50 MPa, with the third virial coefficient of the Lennard-Jones gas included, the two gas corrections are 0.043 and 0.034 nm³, a difference of 0.009 nm³ or about 30% of V. For this gas φ at 50 MPa is about 1.13, and the oxygen fraction for fixed fugacity is about 0.00177 instead of 0.001816. You need a good equation of state at the furnace temperature.

- **Filling of sites.** With a rough solubility of 5 × 10¹⁶ cm⁻³ at 0.1 MPa and an assumed 10²¹ sites per cm³, 2.6% of sites are filled in pure oxygen at 50 MPa. The dilute law then overestimates C* by a factor 1/(1 − θ), which adds 0.009 nm³ to the volume inferred from R/f. Low fixed fugacity keeps this error small only if the inert gas fills few of the same sites. An inert gas as soluble as oxygen would bring back at least the full 0.009 nm³, and roughly twice as much if its molecules also block the hops of oxygen.

- **Loading of the film.** An existing elastic oxide must follow the in-plane strain of the wafer, −P/(3K_Si). Hooke's law, with tension positive and normal stress −P, gives the in-plane stress

σ = −P[(1 − 2ν)K_ox/K_Si + ν]/(1 − ν).

For rough values K_ox = 37 GPa, K_Si = 98 GPa and Poisson ratio ν = 0.17, σ = −0.505P. The mean pressure in the film is (1 + 2 × 0.505)/3 = 0.67 of the gas pressure. If the solid volumes respond to mean pressure alone, the apparent V falls to about 0.019 nm³. Viscous flow that relaxes the stress difference moves the factor back towards 1.

- **Growth stress.** If a rough in-plane stress of 300 MPa were present in one run and absent in another, the mean stress would differ by 200 MPa. On the same assumption, ln R would change by 0.0286 × 200/17.576 = 0.33, four times the 0.081 produced by your whole pressure range.

- **Temperature.** For an activation energy E of roughly 1.2 eV, ∂ln R/∂T = E/(kT²), with k here Boltzmann's constant. An error of 9.5 K then imitates the full 0.081. The 1.2 eV is the value for B; the linear constant B/A has about 2 eV, which at w_r = 0.138 raises the effective energy of R to about 1.3 eV and lowers the figure to about 8.7 K. Dense gas changes heat transfer in the furnace, so measure the wafer temperature at each pressure.

For your data, I would therefore report the raw slope as a pressure dependence of the growth rate, not as a volume. For the volume, use fixed oxygen fugacity, fixed oxide thickness and a controlled stress history. If you want the activation volume of a single step, also measure the solubility and repeat the series at a second thickness, so that the two resistances have different shares. The separation demands very precise rates: with the model values and a second thickness of 100 nm, a 1% error in the ratio of the rates at the two pressures for that thickness shifts ΔV_r by about 0.010 nm³, as much as ΔV_r itself. It also assumes a first-order interface reaction; for another order, use the expression for V_m, with m and r determined separately. The numerical output below lists the inputs and the values obtained from each way of treating the data.

Computed results

```
Temperature: 1273 K; kT: 17.576 MPa nm^3
Critical inputs: 155 K, 5.0 MPa
van der Waals a: 0.3864 MPa nm^6; b: 0.05350 nm^3
A: 160 nm; B at 0.1 MPa: 10000 nm^2/h
Oxide thickness: 500 nm
Reaction share: 0.1379; diffusion share: 0.8621
v_s, V_D, V_r: 0.010, 0.020, 0.010 nm^3
True combined volume: 0.02862 nm^3 = 17.24 cm^3/mol
P 0.1 MPa: rate 8.62 nm/h, gas volume 175.7881, raw volume -175.7596 nm^3
P 1.0 MPa: rate 86.22 nm/h, gas volume 17.6073, raw volume -17.5787 nm^3
P 10.0 MPa: rate 863.73 nm/h, gas volume 1.7901, raw volume -1.7615 nm^3
P 50.0 MPa: rate 4376.63 nm/h, gas volume 0.3878, raw volume -0.3592 nm^3
Raw volume at 0.1 MPa, solid volumes zero: -175.7882 nm^3
Fugacity at 50 MPa: 55.079 MPa; coefficient 1.10158
Log rate increase, 0.1 to 50 MPa (dimensionless):
  total 6.22987; pressure ratio 6.21461
  gas nonideality 0.09657
  dissolved volume -0.02839
  activation -0.05291
Volumes from the two endpoints, 0.1 and 50 MPa:
  raw rate: -2.19427 nm^3 = -1321.4 cm^3/mol
  rate/pressure: -0.00538 nm^3
  rate/fugacity: 0.02864 nm^3
  inert gas, fixed O2 fugacity: 0.02864 nm^3
  inert gas, fixed O2 partial pressure: -0.00538 nm^3
O2 fraction at 50 MPa: fixed fugacity 0.001816, fixed partial pressure 0.002000
Dissolved-volume shift with equal steady flux: 0.005 nm^3
Transient volumes before/after: 0.01760, 0.01260 nm^3
Interface order 0.75:
  pure O2, rate/fugacity: 0.22829 nm^3
  fixed O2 fugacity: 0.02784 nm^3
Lennard-Jones inputs: 118 K, 0.35 nm
Second virial, van der Waals: 0.03151 nm^3
Second virial, Lennard-Jones: 0.04252 nm^3
O2 solubility at 0.1 MPa: 5.0e+16 cm^-3; sites: 1.0e+21 cm^-3
Filled fraction at 50 MPa: 0.0261; volume error 0.00929 nm^3
Bulk moduli, oxide/silicon: 37/98 GPa; oxide Poisson ratio 0.17
Clamped film mean pressure/gas pressure: 0.6700
Growth stress: 300 MPa; possible log-rate effect 0.3257
True-volume log-rate effect over range: 0.08126
Activation energy: 1.2 eV; equivalent temperature error 9.46 K
Host compressibility volume kT/K: 0.000475 nm^3
```
